# Exchange gap of two coupled dangling bonds beyond second order: test program

```python
"""
Exchange gap of two coupled dangling orbitals holding two electrons.
Result under test: J = (sqrt(U^2 + 16 t^2) - U)/2, against the second-order
value J2 = 4 t^2/U.  J = E(triplet) - E(lowest singlet).
t: hopping, U: on-site repulsion, V: intersite repulsion, K: direct exchange,
D: difference of the two site energies.  Energies in eV, lengths in nm.
The reference side is a diagonalization in the 16-state Fock space.
"""
import numpy as np
from math import comb, erf, exp, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

# Fermion operators for the modes L-up, L-down, R-up, R-down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


Lu, Ld, Ru, Rd = [annihilator(m) for m in range(4)]
nLu, nLd, nRu, nRd = [c.T @ c for c in (Lu, Ld, Ru, Rd)]
nL, nR = nLu + nLd, nRu + nRd
number = nL + nR
double = nLu @ nLd + nRu @ nRd
bond = Lu.T @ Ru + Ld.T @ Rd
bond = bond + bond.T
s_plus = Lu.T @ Ld + Ru.T @ Rd
s_z = 0.5 * (nLu - nLd + nRu - nRd)
spin_sq = s_plus.T @ s_plus + s_z @ s_z + s_z
counts = np.rint(np.diag(number)).astype(int)
pair = np.where(counts == 2)[0]
spin_val, spin_vec = np.linalg.eigh(spin_sq[np.ix_(pair, pair)])
singlets, triplets = spin_vec[:, spin_val < 1], spin_vec[:, spin_val > 1]
assert singlets.shape[1] == 3 and triplets.shape[1] == 3


def hamiltonian(t, U, V=0.0, K=0.0, D=0.0):
    # K term: direct exchange together with pair hopping, normal ordered
    return (-t * bond + U * double + V * nL @ nR
            + 0.5 * K * (bond @ bond - number) + 0.5 * D * (nL - nR))


def diagonal_gap(t, U, **extra):
    h = hamiltonian(t, U, **extra)[np.ix_(pair, pair)]
    e_trip = np.linalg.eigvalsh(triplets.T @ h @ triplets)
    assert np.ptp(e_trip) < 1e-11
    return e_trip[0] - np.linalg.eigvalsh(singlets.T @ h @ singlets)[0]


def formula_gap(t, U, V=0.0, K=0.0):
    W = U - V
    return 0.5 * (sqrt(W * W + 16 * t * t) - W) - 2 * K


def series_gap(t, U, terms):
    y = 4 * t * t / U**2
    return U * sum((-1)**n * comb(2*n, n) // (n + 1) * y**(n + 1)
                   for n in range(terms))


t, U = 0.10, 0.50
J = formula_gap(t, U)
J2 = 4 * t * t / U

# Closed form against diagonalization, over weak and strong hopping
for hop, rep in [(t, U), (0.02, 0.7), (0.3, 0.2), (-0.15, 0.4)]:
    assert abs(diagonal_gap(hop, rep) - formula_gap(hop, rep)) < 1e-11
    exact = diagonal_gap(hop, rep)
    assert abs(exact - 4 * hop**2 / (rep + exact)) < 1e-11
    assert abs(4 * hop**2 / rep / exact - 1 - exact / rep) < 1e-9
assert abs(diagonal_gap(t, 1e-8) - 2 * t) < 1e-7

# Second order from the action of the hopping on the covalent singlet
vacuum = np.zeros(16)
vacuum[0] = 1.0
covalent = (Lu.T @ Rd.T - Ld.T @ Ru.T) @ vacuum / sqrt(2)
hopped = -t * bond @ covalent
assert np.allclose(double @ hopped, hopped)
assert abs(hopped @ hopped / U - J2) < 1e-12
hop_on_triplet = bond @ (Lu.T @ Ru.T @ vacuum)
assert np.linalg.norm(hop_on_triplet) < 1e-12

# Fourth-order term, convergence and divergence of the expansion
small = 0.01
fourth = (diagonal_gap(small, U) - 4 * small**2 / U) / small**4
assert abs(fourth / (-16 / U**3) - 1) < 0.01
assert abs(series_gap(t, U, 80) - diagonal_gap(t, U)) < 1e-10
assert abs(series_gap(0.15, U, 80) - diagonal_gap(0.15, U)) > 1.0

# Hopping ratio at which the perturbative gap is 5 percent too large
d = 0.05
ratio_5 = 0.5 * sqrt(d * (1 + d))
root = brentq(lambda x: 4 * x * x / diagonal_gap(x, 1.0) - 1 - d, 0.01, 0.5)
assert abs(root - ratio_5) < 1e-8

# Ionic weight of the ground singlet
h_pair = hamiltonian(t, U)[np.ix_(pair, pair)]
ground = np.linalg.eigh(h_pair)[1][:, 0]
ionic = ground @ double[np.ix_(pair, pair)] @ ground
assert abs(ionic - J / (U + 2 * J)) < 1e-10

# Thermal state of the pair, Fermi level at U/2, all charge states allowed
kT = const.k * 300.0 / const.e
share = [3 * exp(-g / kT) / (1 + 3 * exp(-g / kT)) for g in (J, J2)]
levels, states = np.linalg.eigh(hamiltonian(t, U) - 0.5 * U * number)
weights = np.exp(-(levels - levels[0]) / kT)
weights /= weights.sum()
density = (states * weights) @ states.T
neutral = np.diag((counts == 2).astype(float))
charged = 1 - np.trace(density @ neutral)
full_share = 0.5 * np.trace(density @ spin_sq @ neutral)
assert abs(full_share - share[0]) < 1e-3  # charged states are left out of share


def lowest(n):
    idx = np.where(counts == n)[0]
    return np.linalg.eigvalsh(hamiltonian(t, U)[np.ix_(idx, idx)])[0]


window = lowest(3) + lowest(1) - 2 * lowest(2)
assert abs(window - (U - 2 * t + 2 * J)) < 1e-11

# Screened Gaussian orbitals exp(-r^2/(2 s^2)) at separation R size V and K
R = 0.77
eps_si, eps_ox = 11.7, 3.9
eps = 0.5 * (eps_si + eps_ox)
coulomb = const.e / (4 * pi * const.epsilon_0 * eps) * 1e9
s = coulomb * sqrt(2 / pi) / U
S = exp(-R * R / (4 * s * s))
V = coulomb * erf(R / (sqrt(2) * s)) / R
V_half = coulomb * erf(R / (2 * sqrt(2) * s)) / (R / 2)
K = S * S * (1.5 * U + 0.5 * V - 2 * V_half) / (1 - S * S)**2


def fourier_energy(angular):
    # Coulomb energy as an integral over wave number k and direction cosine m
    return dblquad(lambda m, k: 2 / pi * coulomb * exp(-0.5 * (k * s)**2)
                   * angular(k * R * m), 0, 12 / s, 0, 1)[0]


assert abs(fourier_energy(lambda x: 1.0) - U) < 1e-7
assert abs(fourier_energy(np.cos) - V) < 1e-7
K_num = fourier_energy(lambda x: (S * (1 - np.cos(x / 2)) / (1 - S * S))**2)
assert abs(K_num - K) < 1e-7
overlap = quad(lambda x: exp(-(x + R/2)**2 / (2*s*s) - (x - R/2)**2 / (2*s*s))
               / (s * sqrt(pi)), -10 * s, 10 * s)[0]
assert abs(overlap - S) < 1e-8

# Gaps with the neglected effects
J_V = diagonal_gap(t, U, V=V)
J_K = diagonal_gap(t, U, K=K)
assert abs(J_V - formula_gap(t, U, V=V)) < 1e-11
assert abs(J_K - formula_gap(t, U, K=K)) < 1e-11
relax = 0.10
J_relax = diagonal_gap(t, U + 2 * relax)
D = 0.10
J_D = diagonal_gap(t, U, D=D)
J2_D = 4 * t * t * U / (U * U - D * D)
weak = 0.002
weak_formula = 4 * weak**2 * U / (U * U - D * D)
assert abs(diagonal_gap(weak, U, D=D) / weak_formula - 1) < 1e-3
J_all = diagonal_gap(t, U + 2 * relax, V=V, K=K, D=D)
g_e = abs(const.physical_constants['electron g factor'][0])
mu_B = const.physical_constants['Bohr magneton'][0]
dipole = const.mu_0 / (4 * pi) * (g_e * mu_B)**2 / (R * 1e-9)**3 / const.e

print(f"hopping t = {t:.2f} eV")
print(f"on-site repulsion U = {U:.2f} eV")
print(f"ratio 4t/U = {4*t/U:.2f}")
print(f"square root of U^2+16t^2 = {sqrt(U*U+16*t*t):.5f} eV")
print(f"exact model gap J = {1e3*J:.2f} meV")
print(f"gap from Fock-space diagonalization = {1e3*diagonal_gap(t, U):.2f} meV")
print(f"J divided by Boltzmann constant = {J*const.e/const.k:.0f} K")
print(f"second-order gap J2 = {1e3*J2:.2f} meV")
print(f"difference J2-J = {1e3*(J2-J):.2f} meV")
print(f"relative overestimate J2/J-1 = {100*(J2/J-1):.2f} %")
print(f"effective denominator U+J = {U+J:.5f} eV")
for terms in (2, 3, 4):
    print(f"series, {terms} terms = {1e3*series_gap(t, U, terms):.2f} meV")
print(f"t/U for 5 % overestimate = {ratio_5:.4f}")
print(f"ionic weight of ground singlet = {100*ionic:.2f} %")
print(f"thermal energy at 300 K = {1e3*kT:.2f} meV")
print(f"triplet share at 300 K with J = {100*share[0]:.1f} %")
print(f"triplet share at 300 K with J2 = {100*share[1]:.1f} %")
print(f"charged-pair probability, Fermi level U/2 = {100*charged:.3f} %")
print(f"Fermi-level window of neutral pair = {window:.3f} eV")
print(f"separation R = {R:.2f} nm")
print(f"relative permittivities Si, SiO2, mean = {eps_si}, {eps_ox}, {eps:.1f}")
print(f"Gaussian length s = {s:.3f} nm")
print(f"orbital overlap before orthogonalization = {S:.3f}")
print(f"intersite repulsion V = {V:.3f} eV")
print(f"gap with V = {1e3*J_V:.1f} meV")
print(f"second-order gap with V = {1e3*4*t*t/(U-V):.1f} meV")
print(f"direct exchange K = {1e3*K:.2f} meV")
print(f"gap with K = {1e3*J_K:.1f} meV")
print(f"relaxation energy per site = {relax:.2f} eV")
print(f"gap with unrelaxed virtual hop = {1e3*J_relax:.1f} meV")
print(f"site detuning D = {D:.2f} eV")
print(f"gap with D = {1e3*J_D:.1f} meV")
print(f"second-order gap with D = {1e3*J2_D:.1f} meV")
print(f"gap with V, K, relaxation and D = {1e3*J_all:.1f} meV")
print(f"magnetic dipole energy scale = {1e6*dipole:.2f} micro-eV")
print("OK")
```

Output:

```
hopping t = 0.10 eV
on-site repulsion U = 0.50 eV
ratio 4t/U = 0.80
square root of U^2+16t^2 = 0.64031 eV
exact model gap J = 70.16 meV
gap from Fock-space diagonalization = 70.16 meV
J divided by Boltzmann constant = 814 K
second-order gap J2 = 80.00 meV
difference J2-J = 9.84 meV
relative overestimate J2/J-1 = 14.03 %
effective denominator U+J = 0.57016 eV
series, 2 terms = 67.20 meV
series, 3 terms = 71.30 meV
series, 4 terms = 69.66 meV
t/U for 5 % overestimate = 0.1146
ionic weight of ground singlet = 10.96 %
thermal energy at 300 K = 25.85 meV
triplet share at 300 K with J = 16.6 %
triplet share at 300 K with J2 = 12.0 %
charged-pair probability, Fermi level U/2 = 0.067 %
Fermi-level window of neutral pair = 0.440 eV
separation R = 0.77 nm
relative permittivities Si, SiO2, mean = 11.7, 3.9, 7.8
Gaussian length s = 0.295 nm
orbital overlap before orthogonalization = 0.181
intersite repulsion V = 0.238 eV
gap with V = 108.0 meV
second-order gap with V = 152.4 meV
direct exchange K = 3.27 meV
gap with K = 63.6 meV
relaxation energy per site = 0.10 eV
gap with unrelaxed virtual hop = 53.1 meV
site detuning D = 0.10 eV
gap with D = 72.1 meV
second-order gap with D = 83.3 meV
gap with V, K, relaxation and D = 70.3 meV
magnetic dipole energy scale = 0.47 micro-eV
OK
```
